\section*{How does Keane's isothermal equation of state follow from a bulk modulus whose pressure derivative levels off?}

\subsection*{Question}

I want to describe the compression of hcp iron at constant temperature. My starting point is an assumption about the bulk modulus $K$: its pressure derivative $K'=dK/dP$ equals $K_0'$ at zero pressure and falls towards a smaller positive limit $K_\infty'$ according to
\begin{equation}
K' = K_\infty' + (K_0'-K_\infty')\,\frac{K_0}{K}. \label{premise}
\end{equation}
For the limit I use the assumed value $K_\infty'=$ 3.

How do I get from here to the pressure as a function of volume? Which second derivative $K_0''$ does the assumption imply at zero pressure, and how is the result related to Murnaghan's equation? I would like to see every step, and then the volume and the bulk modulus at 50 GPa from both equations.

\subsection*{Answer}

The assumption turns into a linear differential equation once the logarithm of the compression is taken as the variable. Two integrations then give
\begin{equation}
\boxed{\;\frac{P}{K_0}=\frac{K_0'}{(K_\infty')^2}\left(y^{K_\infty'}-1\right)-\left(\frac{K_0'}{K_\infty'}-1\right)\ln y,\qquad y=\frac{V_0}{V}\;} \label{keane}
\end{equation}
together with
\begin{equation}
K_0K_0''=-K_0'\,(K_0'-K_\infty'). \label{second}
\end{equation}
Murnaghan's equation is the case $K_\infty'=K_0'$. The derivation follows.

\subsubsection*{Premises and conventions}

\begin{enumerate}
\item The temperature $T$ is fixed, and the stress is a hydrostatic pressure $P$, counted positive in compression.
\item At each pressure the axial ratio of the hexagonal cell takes its equilibrium value. The volume $V$ is then a function of $P$ alone, and $V_0$ is its value at $P=0$.
\item The isothermal bulk modulus is $K=-V(\partial P/\partial V)_T$. A prime means a derivative with respect to $P$ at fixed $T$, and the index 0 means $P=0$.
\item Equation \eqref{premise} holds along the isotherm, with $K_0>0$, $K>0$ and $0<K_\infty'\le K_0'$.
\end{enumerate}

To keep the algebra short I write
\begin{equation}
m=K_0',\qquad n=K_\infty',\qquad x=\ln y=\ln\frac{V_0}{V},\qquad \kappa=\frac{K}{K_0},\qquad p=\frac{P}{K_0}. \label{notation}
\end{equation}
Compression means $x>0$ and expansion means $x<0$. Since $K$ and $P$ are divided by the same constant, $K'=d\kappa/dp$, and the premise becomes
\begin{equation}
\frac{d\kappa}{dp}=n+\frac{m-n}{\kappa}. \label{scaled}
\end{equation}
At $\kappa=1$ the right-hand side is $m$, as it must be at zero pressure. For $\kappa\to\infty$ it tends to $n$. Step 4 shows that $\kappa\to\infty$ is indeed the limit of infinite pressure.

\subsubsection*{Step 1: the bulk modulus as a derivative with respect to $x$}

From $x=\ln V_0-\ln V$ it follows that $dx=-dV/V$. The definition of the bulk modulus therefore reads
\begin{equation}
K=-V\frac{dP}{dV}=\frac{dP}{dx},\qquad\text{or}\qquad \kappa=\frac{dp}{dx}. \label{slope}
\end{equation}
The bulk modulus is the slope of the pressure plotted against $\ln(V_0/V)$.

\subsubsection*{Step 2: the bulk modulus as a function of volume}

By the chain rule, with \eqref{slope} and \eqref{scaled},
\begin{equation}
\frac{d\kappa}{dx}=\frac{d\kappa}{dp}\,\frac{dp}{dx}=\left(n+\frac{m-n}{\kappa}\right)\kappa=n\kappa+(m-n). \label{ode}
\end{equation}
The factor $\kappa$ has cancelled the $1/\kappa$ of the premise, which leaves a linear equation with constant coefficients. To remove the constant term, set
\begin{equation}
u=\kappa+\frac{m-n}{n}. \label{shift}
\end{equation}
Then $du/dx=d\kappa/dx=nu$, whose solution is $u(x)=u(0)\,e^{nx}$. At $x=0$ the pressure is zero and $\kappa=1$, so
\begin{equation}
u(0)=1+\frac{m-n}{n}=\frac{m}{n}. \label{initial}
\end{equation}
Going back from $u$ to $\kappa$ gives
\begin{equation}
\kappa(x)=\frac{m}{n}\,e^{nx}-\frac{m-n}{n}=1+\frac{m}{n}\left(e^{nx}-1\right). \label{kappa}
\end{equation}
In the original symbols, with $e^{nx}=y^n$,
\begin{equation}
\frac{K}{K_0}=1+\frac{K_0'}{K_\infty'}\left(y^{K_\infty'}-1\right). \label{modulus}
\end{equation}

\subsubsection*{Step 3: the pressure as a function of volume}

Equation \eqref{slope} with $p(0)=0$ means that $p$ is the integral of $\kappa$ from $0$ to $x$. Using the first form of \eqref{kappa},
\begin{equation}
p(x)=\int_0^x\left(\frac{m}{n}\,e^{ns}-\frac{m-n}{n}\right)ds
=\frac{m}{n^2}\left(e^{nx}-1\right)-\frac{m-n}{n}\,x. \label{pressure}
\end{equation}
The exponential term has picked up a second factor $1/n$ from the integration, and the constant term has become linear in $x$. Replacing $e^{nx}$ by $y^n$, $x$ by $\ln y$ and $(m-n)/n$ by $m/n-1$ turns \eqref{pressure} into the boxed equation \eqref{keane}.

\subsubsection*{Step 4: why $K_\infty'$ deserves its index}

For $x\ge0$ equation \eqref{kappa} gives $\kappa\ge1$. The slope of $p(x)$ is then at least 1, so $p\ge x$, and $p$ grows without bound as $x\to\infty$. Each positive pressure thus belongs to one compression, and infinite pressure corresponds to $x\to\infty$. In that limit $\kappa\to\infty$ by \eqref{kappa}, and \eqref{scaled} gives $K'\to n=K_\infty'$.

The same limit fixes the ratio of pressure to bulk modulus. The exponentials dominate both \eqref{pressure} and \eqref{kappa}, and their coefficients are $m/n^2$ and $m/n$, so
\begin{equation}
\lim_{P\to\infty}\frac{P}{K}=\frac{m/n^2}{m/n}=\frac{1}{K_\infty'}. \label{ratio}
\end{equation}

\subsubsection*{Step 5: the second pressure derivative}

Differentiate \eqref{premise} with respect to $P$. The constant $K_\infty'$ drops out, and the derivative of $1/K$ is $-K'/K^2$:
\begin{equation}
K''=-(K_0'-K_\infty')\,\frac{K_0K'}{K^2}. \label{kpp}
\end{equation}
Multiply by $K$ and use \eqref{premise} once more in the form $(K_0'-K_\infty')K_0/K=K'-K_\infty'$:
\begin{equation}
KK''=-K'\,(K'-K_\infty'). \label{kkpp}
\end{equation}
This holds at every pressure on the isotherm. At $P=0$ it becomes \eqref{second}. For $K_\infty'<K_0'$ the second derivative is negative there, so $K'$ starts to fall as soon as pressure is applied.

The series of \eqref{pressure} in powers of $x$ gives an independent check. Insert $e^{nx}=1+nx+n^2x^2/2+n^3x^3/6+\dots$ and collect terms. The linear coefficient is $m/n-(m-n)/n=1$, and the result is
\begin{equation}
p=x+\frac{m}{2}\,x^2+\frac{mn}{6}\,x^3+\dots \label{series}
\end{equation}
For a general equation of state, $dP/dx=K$ and $d^2P/dx^2=KK'$. One more derivative gives
\begin{equation}
\frac{d^3P}{dx^3}=K\,\frac{d(KK')}{dP}=K\left(K'^2+KK''\right). \label{third}
\end{equation}
At $x=0$ this must equal $K_0\,mn$ according to \eqref{series}. Hence $m^2+K_0K_0''=mn$, which is \eqref{second} again. The series also shows that $K_\infty'$ first enters at third order in $\ln(V_0/V)$.

\subsubsection*{Step 6: Murnaghan's equation as a special case}

Set $n=m$. The premise becomes $K'=K_0'$ at all pressures, which is Murnaghan's assumption. The logarithmic term in \eqref{keane} vanishes, and what remains is
\begin{equation}
\frac{P}{K_0}=\frac{1}{K_0'}\left(y^{K_0'}-1\right),\qquad K=K_0+K_0'P. \label{murnaghan}
\end{equation}

Now compare the two equations for the same $K_0$ and $K_0'$, with $K_\infty'<K_0'$ in Keane's. Equation \eqref{kappa} can be written as
\begin{equation}
\kappa(x)=1+m\int_0^x e^{ns}\,ds. \label{order}
\end{equation}
For $x>0$ the integrand grows with $n$, so $\kappa$ at a given volume grows with $n$, and so does its integral $p$. Murnaghan's curve has the larger exponent $n=m$ and therefore lies above Keane's at every compressed volume. Read at a given pressure, this means that Murnaghan's equation predicts the larger volume.

It also predicts the larger bulk modulus at a given positive pressure. On Keane's isotherm $K>K_0$ for $P>0$, so \eqref{premise} gives $K'<K_0'$. Integrating from zero pressure yields $K<K_0+K_0'P$, and the right-hand side is Murnaghan's value.

\subsubsection*{Step 7: where the isotherm ends under tension}

The volume can be eliminated between \eqref{kappa} and \eqref{pressure}. From \eqref{kappa},
\begin{equation}
e^{nx}=\frac{n\kappa+m-n}{m},\qquad e^{nx}-1=\frac{n}{m}\,(\kappa-1). \label{eliminate}
\end{equation}
Inserted into \eqref{pressure}, this gives the pressure at which the bulk modulus has a given value:
\begin{equation}
\frac{P}{K_0}=\frac{\kappa-1}{n}-\frac{m-n}{n^2}\,\ln\frac{n\kappa+m-n}{m}. \label{pofk}
\end{equation}

Under tension $\kappa$ falls below 1. Its lower bound follows from stability. At fixed $T$ and $P$ the crystal minimises $G=F+PV$, where $F(V)$ is the Helmholtz energy at the equilibrium axial ratio. With $P(V)=-\partial F/\partial V$, the second derivative of $G$ with respect to volume is $-dP/dV=K/V$. A negative $K$ would make the state a maximum, so $K\ge0$ is a necessary condition for stability.

For $n<m$ the limit $\kappa\to0$ is reached at a finite expansion. Equations \eqref{eliminate} and \eqref{pofk} give
\begin{equation}
\frac{V_s}{V_0}=\left(\frac{m}{m-n}\right)^{1/n},\qquad
\frac{P_s}{K_0}=-\frac1n+\frac{m-n}{n^2}\,\ln\frac{m}{m-n}. \label{spinodal}
\end{equation}
Since $p$ increases with $x$ wherever $\kappa>0$ and vanishes at $x=0$, the pressure $P_s$ is negative. Equation \eqref{keane} thus applies, under the premises above, for $V<V_s$.

\subsubsection*{Step 8: finding the volume at a given pressure}

Equation \eqref{keane} contains both a power and a logarithm of $y$, so I solve it for $x$ by Newton's method. The slope it needs is already known, since $dp/dx=\kappa$:
\begin{equation}
x_{j+1}=x_j+\frac{P/K_0-p(x_j)}{\kappa(x_j)}. \label{newton}
\end{equation}
For the start I invert Murnaghan's equation \eqref{murnaghan}:
\begin{equation}
x_0=\frac1m\ln\left(1+\frac{mP}{K_0}\right). \label{start}
\end{equation}
By Step 6 this lies below the solution for $P>0$ and $n<m$. By \eqref{kappa} the second derivative is $d^2p/dx^2=d\kappa/dx=m\,e^{nx}>0$, so $p(x)$ is convex and lies above each of its tangents. The tangent at $x_0$ therefore reaches the required pressure at an $x_1$ above the solution. The solution is enclosed between $x_0$ and $x_1$, and from $x_1$ on the iterates decrease towards it.

\subsubsection*{Numerical illustration: a model of hcp iron}

I take a model hcp metal in place of hcp iron, with the assumed parameters $K_0=$ 160 GPa and $K_0'=$ 5.5, and with $K_\infty'=$ 3 as in the question. The numbers below are properties of this model.

Equation \eqref{second} gives $K_0K_0''=-$13.75, and hence $K_0''=-$0.0859 GPa$^{-1}$.

At $P=$ 50 GPa the scaled pressure is $P/K_0=$ 0.3125. The starting value \eqref{start} is $x_0=$ 0.1818, and one Newton step gives $x_1=$ 0.1907. Between them lies the solution, $x=$ 0.1906, to which the iteration converges. The volume follows from $V/V_0=e^{-x}$, the bulk modulus from \eqref{modulus} and its derivative from \eqref{premise}. Murnaghan's values come from \eqref{murnaghan} with the same $K_0$ and $K_0'$.

\begin{center}
\begin{tabular}{lcc}
\hline
At $P=$ 50 GPa & Keane & Murnaghan \\
\hline
$V/V_0$ & 0.8265 & 0.8337 \\
$K$ in GPa & 386 & 435 \\
$K'$ & 4.04 & 5.5 \\
\hline
\end{tabular}
\end{center}

Both differences have the signs derived in Step 6. Murnaghan's volume is larger by 0.72 percent of $V_0$, while its bulk modulus is larger by 13 percent of Keane's value. In this example the choice of $K_\infty'$ therefore shows more strongly in the bulk modulus than in the volume.

On the tension side, \eqref{spinodal} places the end of the model's isotherm at $V_s/V_0=$ 1.30 and $P_s=-$18.3 GPa, where the bulk modulus has fallen to zero.